\section*{Worked problem: solute trapping of Bi in laser-melted Si at 2 to 14 m/s}

A laser pulse melts the surface layer of a Bi-doped Si wafer. The melt resolidifies from below, and the solid--liquid interface runs towards the surface at speed $v$. When the growing solid accepts less Bi than the adjacent liquid holds, the rejected Bi collects in a spike ahead of the interface. This spike is delivered to the surface at the end of solidification. Its dose depends on the speed twice: through the time that Bi has to diffuse away, and through the partition coefficient $k(v)$.

\subsection*{Problem statement}

\textbf{Conventions.} Concentrations $C$ are atoms per volume. The coordinate $x$ starts at the moving interface and points into the liquid, towards the surface. The partition coefficient is $k=C_S/C_L(0)$, where $C_S$ is the Bi concentration in the solid at the interface and $C_L(0)$ that in the liquid at the interface.

\textbf{Given conditions.}
\begin{itemize}
\item Interface speeds: $v=2$, $5$, $8$ and $14$ m/s, each held constant during a run.
\item Bi concentration in the liquid far from the interface: $C_0=10^{18}\ \mathrm{cm^{-3}}$.
\item Thickness of the outer layer to be examined: $d=100$ nm.
\item Largest permitted excess dose at the surface: $Q_{\max}=2 \times 10^{12}\ \mathrm{cm^{-2}}$.
\end{itemize}

\textbf{Assumed parameters of the model.}
\begin{itemize}
\item Equilibrium partition coefficient: $k_e=0.001$.
\item Calibration point: $k=0.3$ at $v=14$ m/s.
\item Interface width: $\lambda=0.3$ nm.
\item Diffusivity of Bi in the liquid: $D_l=20\ \mathrm{nm^2/ns}$.
\item Atomic density, equal in solid and liquid: $n=5 \times 10^{22}\ \mathrm{cm^{-3}}$.
\end{itemize}
The numerical results below therefore belong to this model of Bi in Si.

\textbf{Premises.} The solute is dilute, the interface is flat, and $k_e$ and the interface diffusivity $D_i$ do not vary with speed. The liquid does not flow, Bi does not evaporate, and diffusion in the solid is neglected. The liquid profile has become steady before the last $d$ of melt solidifies.

\textbf{Questions.}
\begin{enumerate}
\item[(a)] Derive $k(v)$ and find the diffusive speed $v_D=D_i/\lambda$ and the diffusivity $D_i$.
\item[(b)] Derive the steady liquid profile and its excess dose $Q$, and evaluate both at the four speeds.
\item[(c)] How much Bi does the outer layer of thickness $d$ hold at the lowest and at the highest speed?
\item[(d)] Which speed is needed to keep $Q$ at or below $Q_{\max}$?
\item[(e)] How does that speed change if the calibration point is $k=0.27$ instead, again an assumed value?
\end{enumerate}

\subsection*{Solution}

\subsubsection*{(a) Partition coefficient of the moving interface}

Consider unit area of interface. In unit time it sweeps a volume $v$ of liquid, which contains $vC_L(0)$ Bi atoms. Without any exchange across the interface, all of them would be built into the solid.

Exchange works against this. A solid layer of thickness $\lambda$ holds $\lambda C_S$ Bi atoms per area. Let each escape to the liquid at the rate $D_i/\lambda^2$, which defines $D_i$. The escape flux is then $(D_i/\lambda)C_S=v_DC_S$. The return flux is proportional to $C_L(0)$. At $v=0$ the two fluxes must cancel when $C_S=k_eC_L(0)$, so the return flux is $v_Dk_eC_L(0)$.

The Bi that stays in the solid is the swept amount less the net escape:
\begin{equation}
vC_S=vC_L(0)-v_D\left[C_S-k_eC_L(0)\right].
\label{eq:balance}
\end{equation}
Division by $C_L(0)$ and collection of the terms in $k$ give $k(v+v_D)=v+k_ev_D$, or
\begin{equation}
k(v)=\frac{k_e+v/v_D}{1+v/v_D}.
\label{eq:k}
\end{equation}
This is the dilute form of the continuous-growth model of Aziz. It tends to $k_e$ for $v\to0$ and to 1 for $v\to\infty$, the limit of complete trapping.

Solving Eq.~\eqref{eq:k} for $v_D$ and inserting the calibration point gives
\begin{equation}
v_D=\frac{v(1-k)}{k-k_e}
=\frac{(14\ \mathrm{m/s})(1-0.3)}{0.3-0.001}
=32.8\ \mathrm{m/s}.
\end{equation}
Since 1 m/s equals 1 nm/ns, the interface diffusivity is
\begin{equation}
D_i=v_D\lambda=(32.8\ \mathrm{nm/ns})(0.3\ \mathrm{nm})
=9.83\ \mathrm{nm^2/ns},
\end{equation}
which is smaller than the assumed $D_l$.

\subsubsection*{(b) Steady spike and its dose}

In the frame of the interface, liquid moves towards the interface at speed $v$. The steady diffusion equation is
\begin{equation}
D_l\frac{d^2C_L}{dx^2}+v\frac{dC_L}{dx}=0 .
\end{equation}
One integration gives a constant. Far away the gradient vanishes and $C_L=C_0$, so that
\begin{equation}
D_l\frac{dC_L}{dx}+vC_L=vC_0 .
\label{eq:flux}
\end{equation}
The left side is the Bi flux towards the solid. At $x=0$ it must equal the flux $vC_S$ built into the solid. Hence $C_S=C_0$: in steady state the solid takes up the far-field concentration, whatever the value of $k$. The liquid at the interface then has $C_L(0)=C_0/k$. The solution of Eq.~\eqref{eq:flux} with this boundary value is
\begin{equation}
C_L(x)=C_0\left[1+\frac{1-k}{k}\,e^{-vx/D_l}\right].
\label{eq:profile}
\end{equation}
The spike has the decay length $D_l/v$. Its excess over $C_0$, integrated over $x$ from 0 to $\infty$, is
\begin{equation}
Q=\int_0^\infty (C_L-C_0)\,dx=C_0\,\frac{1-k}{k}\,\frac{D_l}{v}.
\label{eq:dose}
\end{equation}

For $v=2$ m/s the numbers are
\begin{equation}
k=\frac{0.001+0.0610}{1+0.0610}=0.0585,\qquad
\frac{D_l}{v}=\frac{20\ \mathrm{nm^2/ns}}{2\ \mathrm{nm/ns}}=10.0\ \mathrm{nm},
\end{equation}
\begin{equation}
Q=(10^{18}\ \mathrm{cm^{-3}})\,(16.1)\,(1.00 \times 10^{-6}\ \mathrm{cm})
=1.61 \times 10^{13}\ \mathrm{cm^{-2}}.
\end{equation}
The same steps give the other rows.

\begin{center}
\begin{tabular}{ccccc}
\hline
$v$ (m/s) & $k$ & $D_l/v$ (nm) & $C_L(0)$ ($\mathrm{cm^{-3}}$) & $Q$ ($\mathrm{cm^{-2}}$)\\
\hline
$2$ & $0.0585$ & $10.0$ & $1.71 \times 10^{19}$ & $1.61 \times 10^{13}$\\
$5$ & $0.133$ & $4.00$ & $7.51 \times 10^{18}$ & $2.60 \times 10^{12}$\\
$8$ & $0.197$ & $2.50$ & $5.08 \times 10^{18}$ & $1.02 \times 10^{12}$\\
$14$ & $0.300$ & $1.43$ & $3.33 \times 10^{18}$ & $3.33 \times 10^{11}$\\
\hline
\end{tabular}
\end{center}

Two premises can be checked against the table. The highest liquid concentration, at $2$ m/s, is a fraction $3.42 \times 10^{-4}$ of the atomic density, so the solute is dilute. The shortest spike, at $14$ m/s, is longer than the interface width $\lambda$, as the treatment of the interface as a plane requires.

The speed dependence becomes explicit when Eq.~\eqref{eq:k} is inserted in Eq.~\eqref{eq:dose}. From $(1-k)/k=v_D(1-k_e)/(v+k_ev_D)$ follows
\begin{equation}
Q(v)=\frac{C_0D_lv_D(1-k_e)}{v\,(v+k_ev_D)}.
\label{eq:Qv}
\end{equation}
One factor of $v$ comes from the shorter diffusion length, the other from trapping. For $v\gg k_ev_D$ the dose falls as $1/v^2$. Here $k_ev_D=0.0328$ m/s, and the logarithmic slope
\begin{equation}
\frac{d\ln Q}{d\ln v}=-1-\frac{v}{v+k_ev_D}
\end{equation}
is $-1.98$ at $2$ m/s. Between $2$ and $14$ m/s the dose drops by a factor of $48.3$, whereas the diffusion length shrinks by a factor of $7.00$.

\subsubsection*{(c) Bi in the outer layer}

At the moment when the remaining liquid has thickness $d$, its Bi content per area is the integral of Eq.~\eqref{eq:profile} from 0 to $d$:
\begin{equation}
N=C_0d+Q\left(1-e^{-vd/D_l}\right).
\label{eq:N}
\end{equation}
Bi neither evaporates nor diffuses in the solid, so all of it ends in the outer layer of thickness $d$. This holds for the total, even though the profile ceases to be steady when the spike reaches the surface.

Equation~\eqref{eq:profile} was derived for liquid without a far boundary. At $2$ m/s the exponential has fallen to $4.54 \times 10^{-5}$ at $x=d$, and at higher speeds it is smaller still. We therefore use the profile up to $x=d$. For the lowest speed,
\begin{equation}
N=1.00 \times 10^{13}\ \mathrm{cm^{-2}}+1.61 \times 10^{13}\ \mathrm{cm^{-2}}
=2.61 \times 10^{13}\ \mathrm{cm^{-2}}.
\end{equation}
The mean concentration of the layer is $N/d=2.61 \times 10^{18}\ \mathrm{cm^{-3}}$, or $2.61$ times $C_0$. At $14$ m/s the content is $1.03 \times 10^{13}\ \mathrm{cm^{-2}}$, or $1.03$ times $C_0d$. At the lowest speed the spike thus contributes more than half of the Bi in the layer.

\subsubsection*{(d) Speed for a permitted dose}

Both factors in the denominator of Eq.~\eqref{eq:Qv} grow with $v$, so $Q$ decreases steadily and there is one threshold speed $v^*$ with $Q(v^*)=Q_{\max}$. It satisfies
\begin{equation}
v^{*2}+k_ev_D\,v^*-\frac{C_0D_lv_D(1-k_e)}{Q_{\max}}=0 .
\end{equation}
The positive root is
\begin{equation}
v^*=-\frac{k_ev_D}{2}+\sqrt{\left(\frac{k_ev_D}{2}\right)^2+\frac{C_0D_lv_D(1-k_e)}{Q_{\max}}} .
\label{eq:vstar}
\end{equation}
The last term under the root has the unit of a squared speed:
\begin{equation}
\frac{C_0D_lv_D(1-k_e)}{Q_{\max}}=32.7\ \mathrm{m^2/s^2}.
\end{equation}
With $k_ev_D/2=0.0164$ m/s this gives
\begin{equation}
v^*=5.71\ \mathrm{m/s}.
\end{equation}
Speeds at or above $v^*$ meet the limit. The table agrees: the dose at $5$ m/s exceeds $Q_{\max}$, and the dose at $8$ m/s lies below it. At the threshold Eq.~\eqref{eq:k} gives $k=0.149$.

\subsubsection*{(e) Effect of the calibration point}

With $k=0.27$ at $14$ m/s, the diffusive speed becomes
\begin{equation}
v_D=\frac{(14\ \mathrm{m/s})(1-0.27)}{0.27-0.001}=38.0\ \mathrm{m/s}.
\end{equation}
A larger $v_D$ means weaker trapping at a given speed, and Eq.~\eqref{eq:vstar} yields $v^*=6.14$ m/s. The calibration value of $k$ has dropped by $10$ percent, and the required speed has risen by $7.6$ percent. The square root in Eq.~\eqref{eq:vstar} softens the effect: for $v^*\gg k_ev_D$ the threshold varies as $\sqrt{v_D}$.

\subsection*{What goes wrong with a fixed partition coefficient}

Suppose $k_e$ is inserted in Eq.~\eqref{eq:dose} in place of $k(v)$. The ratio of the dose so obtained to the dose of Eq.~\eqref{eq:Qv} is
\begin{equation}
\frac{Q_{\mathrm{fixed}}}{Q}=\frac{v+k_ev_D}{k_ev_D}=1+\frac{v}{k_ev_D}.
\end{equation}
At $2$ m/s the fixed coefficient overstates the dose by a factor of $62.0$, and at $14$ m/s by a factor of $428$. The error grows with speed because the fixed coefficient retains the shorter diffusion length but omits the trapping.

\subsection*{Answers}

\begin{itemize}
\item[(a)] $v_D=32.8$ m/s and $D_i=9.83\ \mathrm{nm^2/ns}$.
\item[(b)] $Q$ falls from $1.61 \times 10^{13}$ to $3.33 \times 10^{11}\ \mathrm{cm^{-2}}$ between $2$ and $14$ m/s.
\item[(c)] The outer $100$ nm hold $2.61 \times 10^{13}\ \mathrm{cm^{-2}}$ at the lowest speed and $1.03 \times 10^{13}\ \mathrm{cm^{-2}}$ at the highest.
\item[(d)] The interface must move at $5.71$ m/s or faster.
\item[(e)] With the lower calibration value the threshold is $6.14$ m/s.
\end{itemize}